Electron count for detecting five-percent contrast at signal-to-noise five

**Problem**

A scanning electron microscope counts electrons from a small feature and from the uniform surface around it. In equal times and from equal areas, the feature gives on average five percent more counts than the surroundings.

(a) How many electrons must be counted from an area of background, on average, for the feature to stand out at a signal-to-noise ratio of five? The mean background level is known from a large surrounding region.

(b) What error rates does a ratio of five imply?

(c) How does the answer change if the background is known from one equal area only, or if the feature covers many pixels?

(d) Each incident electron produces on average 0.25 detected secondary electrons on the background. The beam current is 100 pA, the image has 512 × 512 square pixels of side 5 nm, and the feature is one pixel in size. Estimate the incident electrons per pixel, the frame time and the dose.

**Definitions**

Let N be the mean background count and N_f the mean feature count. The contrast is

C = (N_f − N)/N, so that N_f = N(1 + C).

Here C = 0.05. Dividing by N is a choice: dividing by the sum of the two means would give about half this value for the same image, and the formulas below would change accordingly.

The signal is the difference of the two means. The noise is the standard deviation of the background count, because the question asked of each area is whether its count could be a chance fluctuation of the background. The required ratio of signal to noise is called k, and here k = 5.

**Solution of (a): the noise of a count**

Suppose that electrons are counted independently of one another and at a constant mean rate. Divide the counting time into M short slots, so short that two counts in one slot can be neglected. Each slot then holds a count with probability N/M, and the probability of n counts in all is binomial:

P_M(n) = [M(M − 1)…(M − n + 1)/n!] (N/M)ⁿ (1 − N/M)^(M−n).

Collecting the powers of M gives

P_M(n) = (Nⁿ/n!) · [M(M − 1)…(M − n + 1)/Mⁿ] · (1 − N/M)^M · (1 − N/M)^(−n).

Now let M grow at fixed n and N. The square bracket is a product of n factors that each tend to 1. The next factor tends to e^(−N), and the last tends to 1. What remains is the Poisson distribution,

P(n) = Nⁿ e^(−N)/n!.

Its mean is N, since the factor n cancels against n! and leaves a complete exponential series:

⟨n⟩ = Σ n Nⁿ e^(−N)/n! = N e^(−N) Σ N^(n−1)/(n − 1)! = N.

The first sum may start at n = 1, because the term n = 0 vanishes. In the same way, n(n − 1) cancels two factors of n!:

⟨n(n − 1)⟩ = N² e^(−N) Σ N^(n−2)/(n − 2)! = N².

Since n² = n(n − 1) + n, the variance is

⟨n²⟩ − ⟨n⟩² = N² + N − N² = N.

The standard deviation is therefore √N. A simulation of random arrival times with a mean count of 100 gave a ratio of variance to mean of 0.995, in agreement with the expected value of 1 within its statistical scatter.

**Solution of (a): the required count**

The signal is N_f − N = CN and the noise is √N. Their ratio is

SNR = CN/√N = C√N.

The signal grows in proportion to the count, the noise as its square root, so the ratio improves as the square root. With C = 0.05 it is 0.50 at 100 counted electrons, 1.58 at 1,000 and 5.00 at 10,000. A hundredfold exposure buys a tenfold ratio.

Setting C√N = k, dividing by C and squaring gives

N = (k/C)².

For the stated values,

N = (5/0.05)² = 100² = 10,000 electrons.

The numbers behind this are easy to picture. The background gives 10,000 counts with a standard deviation of 100, or one percent. The feature gives 10,500. The difference of 500 is five times the noise.

If the feature is darker than its surroundings, C is negative and its magnitude takes its place in this formula. If the feature's own standard deviation, √(N(1 + C)), were used as the noise, the condition would be CN = k√(N(1 + C)), or N = (1 + C)(k/C)². That is five percent more, which does not matter for an estimate.

**A few cases**

The counts in this table were also found by a numerical search, in which the means and the standard deviation were summed directly from the Poisson distribution. The search agrees with the formula.

| C | k | N (electrons) | signal CN | noise √N |
|---|---|---|---|---|
| 0.05 | 5 | 10,000 | 500 | 100 |
| 0.025 | 5 | 40,000 | 1,000 | 200 |
| 0.10 | 5 | 2,500 | 250 | 50 |
| 0.05 | 3 | 3,600 | 180 | 60 |

Halving the contrast quadruples the count. A change in sample preparation or detector setting that doubles the contrast therefore saves as much exposure as a fourfold increase in beam current would supply, provided that it leaves the background counting rate unchanged.

**Solution of (b): what a ratio of five means**

The value k = 5 is a chosen criterion. Its meaning appears when a decision has to be made from a single count. Place a threshold halfway between the two means, at 10,250, and call an area a feature if its count exceeds the threshold.

A background area is wrongly called a feature if it fluctuates upwards by more than 250, which is 250/100 = 2.5 of its standard deviations. A feature is missed if its count falls 250 or more below its mean, which is 250/102.5 ≈ 2.4 of its own, slightly larger, standard deviations. The Poisson distribution gives

false-alarm probability = 0.0063,
miss probability = 0.0073.

For comparison, a Gaussian distribution has a probability of 0.0062 beyond 2.5 standard deviations on one side. The false-alarm probability is close to this value because the counts are large. The miss probability is close to it because, in addition, the contrast is weak, so that the two standard deviations are nearly equal. At C = 0.5 and N = 100, where k is also 5, the halfway threshold gives a false-alarm probability of 0.007 but a miss probability of 0.020. With strong contrast the formula for N can ask for so few electrons that the distribution is visibly lopsided. The ratio k is then still defined, but Gaussian error rates should not be read from it.

An error rate below one percent is comfortable when one known place is examined. It is less comfortable in a search. A blank image of 512 × 512 = 262,144 pixels would show about 1,600 false alarms at this threshold. Raising the threshold reduces them, but at the price of more misses: a threshold at the feature mean itself would miss about half of the features. A search for single-pixel features at unknown positions therefore needs a larger k, and hence more electrons, if both kinds of error are to be rare.

**Solution of (c): an uncertain background**

In part (a) the background mean was taken as known. Suppose instead that one feature area is compared with one background area, each exposed for the same time. The measured quantity is the difference of two independent counts. Its mean is CN. Variances of independent quantities add, also when the quantities are subtracted, so its variance is

N(1 + C) + N = N(2 + C).

The condition is now

CN/√(N(2 + C)) = k.

Squaring gives C²N/(2 + C) = k², and therefore

N = k²(2 + C)/C² = 25 × 2.05/0.0025 = 20,500 electrons in the background area.

This is about twice the earlier answer, because the reference is now as noisy as the area under examination. A simulation of such differences at this count gave a ratio of 4.99.

The passage between the two situations can be followed by averaging the background over q equal areas. The average has variance N/q. If the area under examination is itself background, the variance of its difference from this average is N + N/q, and with this as the squared noise the same steps give

N = (k/C)²(1 + 1/q).

For large q this returns to (k/C)², which is the sense in which the background was "known" in part (a). With q = 100 the excess is one percent. For q = 1 the factor is 2 instead of 2 + C, because here the noise is that of two background areas, whereas the preceding calculation included the slightly larger noise of the feature.

**Solution of (c): a feature of many pixels**

The count N belongs to the whole area over which counts are added. Let the feature cover p pixels of equal mean count N/p. Adding independent pixels adds their means and their variances, so the sum has mean N and variance N, as before. Each pixel therefore needs only

N/p = (k/C)²/p.

For a feature of 10 × 10 pixels this is 10,000/100 = 100 electrons per pixel. One such pixel has the ratio

C√(N/p) = k/√p = 5/10 = 0.5,

and by itself says almost nothing. The sum of all hundred has the ratio 5. Simulated counts gave 0.51 for one pixel and 4.97 for the sum.

This gain assumes that the outline of the feature is known, so that the right pixels are added, and that the noise in different pixels is independent. A slow drift of the beam current shifts neighbouring pixels together and is not averaged away in this manner.

**Solution of (d): from counted to incident electrons**

The 10,000 electrons of part (a) are counts with Poisson noise. Secondary electrons do not quite satisfy this condition, since one incident electron may release several of them together. Both the incident number and the number of secondaries per incident electron fluctuate.

Let the number n of incident electrons be Poisson distributed with mean N₀. Let each of them independently give a Poisson distributed number of detected secondaries, with mean m on the background and m(1 + C) on the feature. This is a model of the emission, chosen for its simplicity.

For a fixed n, the total number S of detected secondaries on the background is a sum of n independent numbers, each with mean m and variance m. Its mean is nm and its variance is also nm. Its mean square, which is the variance plus the squared mean, is

⟨S²⟩ at fixed n = nm + n²m².

Now average over n, using ⟨n⟩ = N₀ and ⟨n²⟩ = N₀ + N₀²:

⟨S⟩ = mN₀,
⟨S²⟩ = mN₀ + m²(N₀ + N₀²).

Subtracting ⟨S⟩² = m²N₀² leaves the variance

mN₀ + m²N₀ = mN₀(1 + m).

The variance exceeds the mean by the factor 1 + m. For m = 0.25 this factor is 1.25, and a simulation that followed each incident electron gave 1.247.

The signal is the difference of the mean numbers of secondaries, m(1 + C)N₀ − mN₀ = CmN₀. Hence

SNR = CmN₀/√(mN₀(1 + m)) = C√(N₀m/(1 + m)).

Setting this equal to k and solving for N₀ gives

N₀ = (k/C)²(1 + m)/m.

With m = 0.25,

N₀ = 10,000 × 1.25/0.25 = 50,000 incident electrons.

These give 0.25 × 50,000 = 12,500 detected secondaries, somewhat more than 10,000 because their noise is larger than that of a Poisson count. The check is direct: the signal is 0.05 × 12,500 = 625, the noise is √(12,500 × 1.25) = 125, and the ratio is 5. A simulation of the two-step process also gave 5.00. The number depends on the assumed distribution of secondaries per incident electron. At the same mean of 0.25, a distribution with at most one detected secondary per incident electron gives 40,000, and a broader, geometric distribution gives 60,000.

Two limits show what governs the exposure. When m is small, two detected secondaries seldom share the same incident electron. The number of detected secondaries needed, mN₀ = (k/C)²(1 + m), then tends to (k/C)², the result for a Poisson count. When m is large, N₀ tends to (k/C)² from above: it is 20,000 at m = 1 and 11,000 at m = 10. When only the total count of secondaries is recorded, plentiful secondaries cannot remove the fluctuation in the number of incident electrons, so in this model the incident number then stays above 10,000 however efficient the emission and detection are. A detector that resolves the pulse of each incident electron can divide the total by the number of pulses and is not bound by this limit: at m = 10, about 1,000 incident electrons then give a ratio of 5. At 100 pA the electrons arrive on average 1.6 ns apart, so this needs a very fast detector or a lower current.

**Solution of (d): time and dose**

A current I delivers I/e electrons per second, where e is the elementary charge. The dwell time per pixel is therefore

t = N₀e/I = 50,000 × 1.602 × 10⁻¹⁹ C/(100 × 10⁻¹² A) = 80.1 μs.

For comparison, 10,000 incident electrons arrive in 16.0 μs. The frame time, without the time lost between lines, is

262,144 × 80.1 μs = 21.0 s.

The dose is the incident number divided by the pixel area:

N₀/a² = 50,000/(5 nm)² = 2,000 electrons/nm².

If the feature covered 10 × 10 of these pixels, each pixel would need a hundredth of the exposure, and the frame time and the dose would both fall by a factor of 100. Conversely, a one-pixel feature of half the side and the same contrast needs the same N₀ on a quarter of the area, and so four times the dose. Once the feature approaches the size of the probe and of the region from which secondaries escape, its contrast falls and the dose rises faster than this. For small features on a sensitive film, the dose that the film tolerates may set the limit before the available time does.

**When more electrons do not help**

The estimate contains counting noise alone. Real images also vary from place to place for other reasons, such as surface roughness or a beam current that drifts slowly compared with the counting time of one area. Suppose that these change the mean level of an area by a random relative amount with standard deviation g, independent of exposure. For directly counted electrons, as in part (a), the background variance becomes N + g²N²: the average counting variance plus the variance of the mean level. The condition on the ratio, squared, is

C²N² = k²(N + g²N²).

Dividing by N and collecting the terms in N gives N(C² − k²g²) = k², or

N = k²/(C² − k²g²).

For g = 0 this is (k/C)². As g approaches C/k the required count grows without limit, and beyond that value no exposure reaches the ratio k. Here C/k = 0.05/5 = 0.01. The count of 10,000 is thus a sound estimate when the level varies by much less than one percent between areas for reasons other than counting. When that variation reaches one percent, it has to be reduced or corrected before longer exposure can bring the ratio to five. This applies to a variation in the level of the whole area that stays fixed during the exposure and is not shared with the reference. A drift that differs from frame to frame is reduced by adding frames. A drift common to the area and its immediate surroundings largely cancels against a local reference. Roughness that is independent from pixel to pixel is reduced by summing over a feature of many pixels.

The numerical output below lists the main values of parts (a) to (d).

Calculated quantities

```
contrast C: 0.05
required signal-to-noise ratio k: 5
arrival simulation, variance/mean: 0.995
required count from formula: 10000 electrons
count by search, C=0.050, k=5: 10000 electrons
count by search, C=0.025, k=5: 40000 electrons
count by search, C=0.100, k=5: 2500 electrons
count by search, C=0.050, k=3: 3600 electrons
mean background count: 10000 electrons
mean feature count: 10500 electrons
signal (difference of means): 500 electrons
background noise: 100.0 electrons
feature noise: 102.5 electrons
SNR at 100 counted electrons: 0.50
SNR at 1000 counted electrons: 1.58
SNR at 10000 counted electrons: 5.00
halfway threshold: 10250 electrons
false-alarm probability per area: 0.0063
miss probability per feature: 0.0073
Gaussian tail beyond k/2 deviations: 0.0062
pixels in image: 262144
expected false alarms in blank image: 1645
count per area, two-area comparison: 20500 electrons
simulated SNR, two-area comparison: 4.99
pixels in extended feature: 100
count per pixel, extended feature: 100 electrons
simulated SNR of one such pixel: 0.51
simulated SNR of summed pixels: 4.97
detected secondaries per incident electron m: 0.25
cascade simulation, variance/mean: 1.247
incident electrons, m=0.25: 50000
detected secondaries, m=0.25: 12500
simulated SNR, m=0.25: 5.00
incident electrons, m=1: 20000
incident electrons, m=10: 11000
beam current: 100 pA
pixel side: 5 nm
dwell time for 10000 incident electrons: 16.0 microseconds
dwell time per pixel, m=0.25: 80.1 microseconds
frame time, m=0.25: 21.0 s
dose, m=0.25: 2000 electrons/nm^2
```
